# Does Film Strength from a Small Patch Hold for Large Areas?: verification in Python

```python
"""
Result under test: the characteristic strength (failure probability 1 - 1/e)
of a brittle film bonded to a tough, elastically matched substrate is
    max( s0 * (A0/A)**(1/m),  Kc / sqrt(Z*h) ).
s0: characteristic strength of a patch of area A0;  A: film area;
m: Weibull modulus;  Kc: film toughness;  h: film thickness;
Z: channelling factor in G = Z * stress**2 * h / (plane-strain modulus).
Flaws are long surface scratches; failure means that a channel crack runs.
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

rng = np.random.default_rng(12345)

# Rough typical inputs: silicon nitride film on spring-steel foil
E_film, nu_film = 200e9, 0.27
E_steel, nu_steel = 200e9, 0.29
toughness = 1.3e6
thick, thin = 500e-9, 200e-9
patch_area = 0.1e-6
s0 = 3.0e9
m = 10.0
area_ratio = 1000.0
steel_toughness = 50e6
steel_shear_yield = 0.7e9
slow_growth_exponent = 40.0
expansion_film, expansion_steel = 3e-6, 11e-6
heating = 60.0
modulus = E_film / (1 - nu_film**2)
modulus_steel = E_steel / (1 - nu_steel**2)
gamma = toughness**2 / modulus

# --- Opening dislocation below a free surface: symbolic check ---
x, y, t = sp.symbols("x y t", positive=True)
r1sq, r2sq = (x - t)**2 + y**2, (x + t)**2 + y**2
airy = (x - t) * (sp.log(r1sq) - sp.log(r2sq)) / 2 - 2*x*t*(x + t)/r2sq
biharmonic = (sp.diff(airy, x, 4) + 2*sp.diff(airy, x, 2, y, 2)
              + sp.diff(airy, y, 4))
for point in ((2, 3, 5), (7, 1, 2), (1, 4, 3)):
    value = biharmonic.subs(dict(zip((x, y, t), map(sp.Integer, point))))
    assert sp.simplify(value) == 0
assert sp.simplify(sp.diff(airy, y, 2).subs(x, 0)) == 0
assert sp.simplify(sp.diff(airy, x, y).subs(x, 0)) == 0


def kernel(x, t):
    return 1/(x - t) - 1/(x + t) - 2*t/(x + t)**2 + 4*t**2/(x + t)**3


assert sp.simplify(sp.diff(airy, x, 2).subs(y, 0) - kernel(x, t)) == 0


# --- Edge crack of unit depth, unit stress, unit modulus ---
def edge_crack(n):
    i = np.arange(1, n + 1)
    u = np.cos((2*i - 1)*np.pi/(2*n + 1))
    v = np.cos(2*i*np.pi/(2*n + 1))
    source, field = (1 + u)/2, (1 + v)/2
    weight = np.pi*(1 + u)/(2*n + 1)
    matrix = kernel(field[:, None], source[None, :])*weight
    density = np.linalg.solve(matrix, -4*np.pi*np.ones(n))
    distance = (1 - u[:5])/(1 - u[4])
    tip_density = np.polyfit(distance, density[:5], 4)[-1]
    shape_factor = tip_density*np.sqrt(2)/4
    opening_volume = np.sum(weight*source*density)
    return shape_factor, opening_volume/2


F_coarse, _ = edge_crack(150)
F, Z = edge_crack(300)
assert abs(F - F_coarse) < 1e-3
# energy from the opening volume against the depth average of K**2
assert abs(Z/(np.pi*F**2/2) - 1) < 2e-3


def floor_stress(h):
    return toughness/np.sqrt(Z*h)


def flaw_depth(stress):
    return (toughness/(F*stress))**2/np.pi


a0 = flaw_depth(s0)


# --- Follow each flaw by energy balance: deepening, then channelling ---
def release(stress, depth):
    return (F*stress)**2*np.pi*depth/modulus


def channel_runs(stress, depth, h):
    front = np.minimum(depth, h)
    for _ in range(100):
        grows = release(stress, front) >= gamma
        front = np.where(grows, np.minimum(front + h/100, h), front)
    mid = (np.arange(20) + 0.5)/20
    lateral = release(stress[:, None], front[:, None]*mid).mean(axis=1)
    return lateral >= gamma


def simulated_strength(depth, h):
    low, high = np.full(len(depth), 1e8), np.full(len(depth), 3e10)
    for _ in range(32):
        middle = (low + high)/2
        runs = channel_runs(middle, depth, h)
        high = np.where(runs, middle, high)
        low = np.where(runs, low, middle)
    return high


trial = thick*np.array([0.05, 0.2, 0.45, 0.55, 0.8, 1.0])
predicted = np.maximum(toughness/(F*np.sqrt(np.pi*trial)),
                       floor_stress(thick))
assert np.allclose(simulated_strength(trial, thick), predicted, rtol=3e-3)

# --- Random flaw fields; rank = expected number of deeper flaws per patch ---
flaws_per_patch = 20.0
specimens = 3000


def deepest_rank(size_ratio):
    counts = rng.poisson(flaws_per_patch*size_ratio, specimens)
    return flaws_per_patch*np.array([rng.random(c).min() for c in counts])


def characteristic(strengths):
    return np.quantile(strengths, 1 - np.exp(-1))


rank_small = deepest_rank(1.0)
rank_edge = deepest_rank(np.sqrt(area_ratio))
rank_large = deepest_rank(area_ratio)
sim_small = simulated_strength(a0*rank_small**(-2/m), thick)
sim_edge = simulated_strength(a0*rank_edge**(-2/m), thick)
sim_large = simulated_strength(a0*rank_large**(-2/m), thick)
sim_thin = simulated_strength(a0*rank_large**(-2/m), thin)

ratio = area_ratio**(-1/m)
edge_ratio = np.sqrt(area_ratio)**(-1/m)
s_large = s0*ratio
sim_ratio = characteristic(sim_large)/characteristic(sim_small)
assert abs(characteristic(sim_small)/s0 - 1) < 0.015
assert abs(sim_ratio/ratio - 1) < 0.015
sim_edge_ratio = characteristic(sim_edge)/characteristic(sim_small)
assert abs(sim_edge_ratio/edge_ratio - 1) < 0.015
assert s_large < floor_stress(thin)
assert abs(characteristic(sim_thin)/floor_stress(thin) - 1) < 5e-3


def failure_probability(stress, size_ratio):
    return -np.expm1(-size_ratio*(stress/s0)**m)


for stress in (1.4e9, 1.5e9, 1.8e9):
    fraction = np.mean(sim_large <= stress)
    assert abs(fraction - failure_probability(stress, area_ratio)) < 0.035
for stress in (2.4e9, 2.8e9, 3.1e9):
    fraction = np.mean(sim_small <= stress)
    assert abs(fraction - failure_probability(stress, 1.0)) < 0.035
at_floor = failure_probability(floor_stress(thick), area_ratio)
sim_at_floor = np.mean(sim_large < 1.003*floor_stress(thick))
assert abs(sim_at_floor - at_floor) < 0.04
assert np.mean(sim_large < 0.997*floor_stress(thick)) == 0

# --- Exponential depth tail with the same local modulus at s0 ---
a1 = 2*a0/m
exp_ratio = (1 + (a1/a0)*np.log(area_ratio))**-0.5


def griffith(depth):
    return toughness/(F*np.sqrt(np.pi*depth))


exp_small = griffith(a0 - a1*np.log(rank_small))
exp_large = griffith(a0 - a1*np.log(rank_large))
sim_exp = characteristic(exp_large)/characteristic(exp_small)
assert abs(sim_exp/exp_ratio - 1) < 0.015
p_power = failure_probability(0.9*s0, 1.0)
p_exp = -np.expm1(-np.exp(-(flaw_depth(0.9*s0) - a0)/a1))

# --- Spread of fitted m at a known true m, 30 specimens (max. likelihood) ---
data = rng.weibull(m, (2000, 30))
logs = np.log(data)
low, high = np.full(2000, 1.0), np.full(2000, 80.0)
for _ in range(45):
    guess = (low + high)/2
    power = data**guess[:, None]
    score = ((power*logs).sum(1)/power.sum(1) - logs.mean(1) - 1/guess)
    high = np.where(score > 0, guess, high)
    low = np.where(score > 0, low, guess)
m_range = np.quantile(guess, [0.05, 0.95])
assert abs(np.median(guess)/m - 1) < 0.08
ratio_range = area_ratio**(-1/m_range)

# --- Sizes of neglected effects ---
mu_f, mu_s = E_film/(2*(1 + nu_film)), E_steel/(2*(1 + nu_steel))
alpha = (modulus - modulus_steel)/(modulus + modulus_steel)
beta = ((mu_f*(1 - 2*nu_steel) - mu_s*(1 - 2*nu_film))
        / (2*(mu_f*(1 - nu_steel) + mu_s*(1 - nu_film))))


def slip_opening(relief):
    # unit thickness, yield stress and modulus; slip on both crack sides
    return 2*quad(lambda d: relief - d, 0, relief)[0]


slip_energy = quad(lambda s: slip_opening(1.7 - s), 0, 1.7)[0]
assert abs(slip_energy/(1.7**3/3) - 1) < 1e-8
yield_floor = brentq(lambda s: (Z + s/(3*steel_shear_yield))*s**2*thick
                     - toughness**2, 1e8, 5e9)
interface_K = F*s0*np.sqrt(np.pi*thick)
assert interface_K < steel_toughness
debond_energy = s_large**2*thick/(2*modulus)


def lifetime(s):
    # stress s relative to inert strength; depth relative to initial depth
    n = slow_growth_exponent
    return quad(lambda q: np.exp(q*(1 - n/2)), 0, -2*np.log(s))[0]*s**(-n)


slope = -np.log(lifetime(0.7)/lifetime(0.6))/np.log(0.7/0.6)
assert abs(slope/slow_growth_exponent - 1) < 1e-3
time_ratio = 10*constants.year/constants.minute
slow_factor = time_ratio**(-1/slow_growth_exponent)
angle_mean = quad(lambda q: np.cos(q)**(2*m), 0, np.pi/2)[0]*2/np.pi
angle_formula = np.exp(gammaln(m + 0.5) - gammaln(m + 1))/np.sqrt(np.pi)
assert abs(angle_mean/angle_formula - 1) < 1e-8
uniaxial_factor = angle_mean**(-1/m)
thermal = (E_film/(1 - nu_film)*(expansion_steel - expansion_film)*heating)

GPa, nm, mm2 = 1e9, 1e-9, 1e-6
big_area = 1e4*mm2
crossover = [patch_area*(s0/floor_stress(h))**m for h in (thick, thin)]
s_one_percent = s_large*(-np.log(0.99))**(1/m)
print(f"Film E, nu: {E_film/GPa:.0f} GPa, {nu_film}")
print(f"Steel E, nu: {E_steel/GPa:.0f} GPa, {nu_steel}")
print(f"Film plane-strain modulus: {modulus/GPa:.1f} GPa")
print(f"Film toughness Kc: {toughness/1e6:.2f} MPa sqrt(m)")
print(f"Film fracture energy: {gamma:.2f} J/m2")
print(f"Thicknesses: {thick/nm:.0f} and {thin/nm:.0f} nm")
print(f"Patch area: {patch_area/mm2:.2f} mm2; modulus m: {m:.0f}")
print(f"Patch characteristic strength: {s0/GPa:.2f} GPa")
print(f"Edge-crack factor F: {F:.3f}")
print(f"Channelling factor Z, opening volume: {Z:.3f}")
print(f"Channelling factor Z, pi F^2/2: {np.pi*F**2/2:.3f}")
print(f"Strength ratio, area x{area_ratio:.0f}: {ratio:.4f}")
print(f"Same ratio, simulated flaws: {sim_ratio:.3f}")
print(f"m for exact halving: {np.log(area_ratio)/np.log(2):.3f}")
for other in (5, 20):
    print(f"Weibull-only ratio for m = {other}: {area_ratio**(-1/other):.3f}")
print(f"Strength at {patch_area*area_ratio/mm2:.0f} mm2: "
      f"{s_large/GPa:.3f} GPa")
print(f"Critical flaw depth, patch: {a0/nm:.1f} nm")
print(f"Critical flaw depth, x1000 area: {flaw_depth(s_large)/nm:.0f} nm")
print(f"Floor, {thick/nm:.0f} nm film: {floor_stress(thick)/GPa:.3f} GPa")
print(f"Floor, {thin/nm:.0f} nm film: {floor_stress(thin)/GPa:.3f} GPa")
print(f"Simulated x1000 strength, thin film: "
      f"{characteristic(sim_thin)/GPa:.3f} GPa")
print(f"Crossover area, thick film: {crossover[0]/mm2:.0f} mm2")
print(f"Crossover area, thin film: {crossover[1]/mm2:.2f} mm2")
print(f"Weibull alone at {big_area/mm2:.0f} mm2: "
      f"{s0*(patch_area/big_area)**(1/m)/GPa:.3f} GPa")
print(f"Share failing at floor, x1000, thick: {at_floor:.3f}")
print(f"Same share, simulated: {sim_at_floor:.3f}")
print(f"Failure at 1.8 GPa, patch: "
      f"{100*failure_probability(1.8e9, 1):.2f} %")
print(f"Failure at 1.8 GPa, x1000 area: "
      f"{100*failure_probability(1.8e9, area_ratio):.2f} %")
print(f"Weibull 1 % stress, x1000 area: {s_one_percent/GPa:.3f} GPa")
print(f"Ratio for edge flaws (perimeter): {edge_ratio:.3f}")
print(f"Ratio for exponential depth tail: {exp_ratio:.3f}")
print(f"Patch failure at 0.9 s0, power tail: {p_power:.3f}")
print(f"Patch failure at 0.9 s0, exponential tail: {p_exp:.3f}")
print(f"Fitted m, 30 specimens, 5-95 %: "
      f"{m_range[0]:.1f} to {m_range[1]:.1f}")
print(f"Weibull ratio range: {ratio_range[0]:.2f} to {ratio_range[1]:.2f}")
print(f"Dundurs alpha, beta: {alpha:.4f}, {beta:.4f}")
print(f"Steel shear yield stress: {steel_shear_yield/GPa:.2f} GPa")
print(f"Thick-film floor with yielding, lower bound: {yield_floor/GPa:.3f} GPa")
print(f"K at interface, 3 GPa: {interface_K/1e6:.2f} MPa sqrt(m)")
print(f"Steel toughness: {steel_toughness/1e6:.0f} MPa sqrt(m)")
print(f"Long-debond energy, x1000 strength: {debond_energy:.2f} J/m2")
print(f"Slow-growth exponent: {slow_growth_exponent:.0f}")
print(f"Strength factor, 1 min to 10 years: {slow_factor:.3f}")
print(f"Uniaxial/biaxial factor, normal stress only: {uniaxial_factor:.3f}")
print(f"Expansion, film and steel: {expansion_film*1e6:.0f}, "
      f"{expansion_steel*1e6:.0f} ppm/K")
print(f"Added tension, heating by {heating:.0f} K: {thermal/GPa:.3f} GPa")
print("verified")
```

Printed output:

```
Film E, nu: 200 GPa, 0.27
Steel E, nu: 200 GPa, 0.29
Film plane-strain modulus: 215.7 GPa
Film toughness Kc: 1.30 MPa sqrt(m)
Film fracture energy: 7.83 J/m2
Thicknesses: 500 and 200 nm
Patch area: 0.10 mm2; modulus m: 10
Patch characteristic strength: 3.00 GPa
Edge-crack factor F: 1.122
Channelling factor Z, opening volume: 1.976
Channelling factor Z, pi F^2/2: 1.976
Strength ratio, area x1000: 0.5012
Same ratio, simulated flaws: 0.501
m for exact halving: 9.966
Weibull-only ratio for m = 5: 0.251
Weibull-only ratio for m = 20: 0.708
Strength at 100 mm2: 1.504 GPa
Critical flaw depth, patch: 47.5 nm
Critical flaw depth, x1000 area: 189 nm
Floor, 500 nm film: 1.308 GPa
Floor, 200 nm film: 2.068 GPa
Simulated x1000 strength, thin film: 2.068 GPa
Crossover area, thick film: 403 mm2
Crossover area, thin film: 4.13 mm2
Weibull alone at 10000 mm2: 0.949 GPa
Share failing at floor, x1000, thick: 0.220
Same share, simulated: 0.230
Failure at 1.8 GPa, patch: 0.60 %
Failure at 1.8 GPa, x1000 area: 99.76 %
Weibull 1 % stress, x1000 area: 0.949 GPa
Ratio for edge flaws (perimeter): 0.708
Ratio for exponential depth tail: 0.648
Patch failure at 0.9 s0, power tail: 0.294
Patch failure at 0.9 s0, exponential tail: 0.266
Fitted m, 30 specimens, 5-95 %: 8.2 to 13.5
Weibull ratio range: 0.43 to 0.60
Dundurs alpha, beta: -0.0061, -0.0115
Steel shear yield stress: 0.70 GPa
Thick-film floor with yielding, lower bound: 1.157 GPa
K at interface, 3 GPa: 4.22 MPa sqrt(m)
Steel toughness: 50 MPa sqrt(m)
Long-debond energy, x1000 strength: 2.62 J/m2
Slow-growth exponent: 40
Strength factor, 1 min to 10 years: 0.679
Uniaxial/biaxial factor, normal stress only: 1.190
Expansion, film and steel: 3, 11 ppm/K
Added tension, heating by 60 K: 0.132 GPa
verified
```
